# Resonant charge transfer in a Hubbard dimer with the adiabatically exact functional: a program that tests the result

```python
"""Resonant charge transfer in an asymmetric two-electron Hubbard dimer.

Result under test: a weak resonant drive moves one whole electron in the exact
dynamics, but the adiabatically exact (AE) Kohn-Sham dynamics stops at
    x_max = (2 - 2q)/(2 - q),  q = (1 - J1(eps/omega))**2,
independent of the hopping T in the long-range limit T << omega*J1.

Symbols (energies in eV, times in 1/eV, hbar = 1):
 U     on-site repulsion          tilt  site-2 level minus site-1 level
 T     hopping                    gap   tilt - U, bare charge-transfer energy
 eps   drive amplitude of the level difference, z = eps/omega
 p     (n1 - n2)/2                x     1 - p, charge moved off site 1
 angle orbital = (cos(angle), sin(angle)), so p = cos(2*angle)
 eta   (omega - resonance)/(2T), scaled detuning of the laser
"""
import numpy as np
from scipy.constants import hbar, e as e_charge, k as k_boltz
from scipy.optimize import minimize_scalar
from scipy.special import j1

U, TILT = 6.0, 8.0
GAP = TILT - U
FS = hbar / e_charge * 1e15            # one 1/eV of time in fs
M = 200001
ANGLES = np.linspace(0.0, np.pi / 2, M)
STEP = ANGLES[1]
N_OP = np.array([2.0, 0.0, -2.0])      # n1 - n2 in the basis 20, 11, 02


def hopping(distance):
    return np.exp(-distance / 2.0)


def hamiltonian(t, v):
    v = np.atleast_1d(np.asarray(v, float))
    h = np.zeros((v.size, 3, 3))
    h[:, 0, 0], h[:, 2, 2] = U + v, U - v
    for i, j in ((0, 1), (1, 0), (1, 2), (2, 1)):
        h[:, i, j] = -np.sqrt(2) * t
    return h


def density_angle(vec):
    """Angle of the doubly occupied orbital with the density of vec."""
    return np.arcsin(np.sqrt((vec[..., 1]**2 + 2 * vec[..., 2]**2) / 2))


def vhxc_table(t):
    """Exact ground-state Hartree-xc potential by inversion, on ANGLES."""
    s = np.linspace(-np.arcsinh(300 / t), np.arcsinh(U / t), 20001)[:-1]
    v = -U + t * np.sinh(s)
    ang = density_angle(np.linalg.eigh(hamiltonian(t, v))[1][:, :, 0])
    vh = -2 * t / np.tan(2 * ang) - v
    return np.interp(ANGLES, np.r_[ang, np.pi / 2 - ang[::-1]],
                     np.r_[vh, -vh[::-1]])


def response(t, tilt):
    """Exact first excitation and AE linear-response frequency."""
    en, c = np.linalg.eigh(hamiltonian(t, -tilt)[0])
    w = en[1:] - en[0]
    n2 = (c[:, 0] * N_OP @ c[:, 1:])**2
    ts = 2 * t * np.sin(2 * density_angle(c[:, 0]))
    kin = 2 * np.sqrt(2) * t * abs(c[1, 0] * (c[0, 0] + c[2, 0]))
    w_ae = np.sqrt(2 * ts / np.sum(n2 / w))
    other = np.sqrt(ts / kin * np.sum(n2 * w) / np.sum(n2 / w))
    return w[0], w_ae, other


def propagate(tables, row, t, amp, freq, steps, per_cycle, tilt,
              kick=0.0, stride=1):
    """AE orbital dynamics. The diagonal part conserves the density, so each
    factor of the symmetric splitting is applied exactly."""
    row, t, amp, freq = (np.asarray(q) for q in (row, t, amp, freq))
    flat, base = tables.ravel(), row * M
    ang = np.array([density_angle(
        np.linalg.eigh(hamiltonian(q, -tilt)[0])[1][:, 0]) for q in t])
    a = np.cos(ang).astype(complex)
    b = np.sin(ang) * np.exp(1j * kick)
    dt = 2 * np.pi / freq / per_cycle
    c, s = np.cos(t * dt / 2), 1j * np.sin(t * dt / 2)
    a, b = c * a + s * b, c * b + s * a
    c, s = np.cos(t * dt), 1j * np.sin(t * dt)
    wave = np.cos(2 * np.pi * (np.arange(per_cycle) + 0.5) / per_cycle)
    top, hist = ang.copy(), []
    for n in range(steps):
        ang = np.arctan2(np.abs(b), np.abs(a))
        np.maximum(top, ang, out=top)
        if n % stride == 0:
            hist.append(ang[0])
        pos = ang / STEP
        i = pos.astype(np.int64)
        f = pos - i
        i = i + base
        low = flat[i]
        v = low + f * (flat[i + 1] - low) - tilt + amp * wave[n % per_cycle]
        ph = np.exp(-0.5j * dt * v)
        a, b = a * ph, b * ph.conj()
        a, b = c * a + s * b, c * b + s * a
    return 2 * np.sin(top)**2, 2 * np.sin(np.array(hist))**2


def exact_history(t, amp, freq, cycles):
    """Charge moved in the full three-state problem, once per drive cycle."""
    m = 200
    dt = 2 * np.pi / freq / m
    v = -TILT + amp * np.cos(2 * np.pi * (np.arange(m) + 0.5) / m)
    w, c = np.linalg.eigh(hamiltonian(t, v))
    small = (c * np.exp(-1j * w * dt)[:, None, :]) @ c.transpose(0, 2, 1)
    period = np.eye(3, dtype=complex)
    for u in small:
        period = u @ period
    psi = np.linalg.eigh(hamiltonian(t, -TILT)[0])[1][:, 0].astype(complex)
    out = []
    for _ in range(cycles + 1):
        out.append(abs(psi[1])**2 + 2 * abs(psi[2])**2)
        psi = period @ psi
    return np.array(out)


X = np.linspace(1e-5, 1.0, 10001)


def averaged_limit(z, eta):
    """First turning point of the averaged AE motion that starts at p = 1."""
    p = 1 - X
    lhs = np.abs(np.sqrt(1 + p) - np.sqrt(2 * p) - eta * np.sqrt(X))
    blocked = lhs > j1(z) * np.sqrt(1 + p)
    return X[np.argmax(blocked)] if blocked.any() else 1.0


def closed_form(z):
    q = (1 - j1(z))**2
    return (2 - 2 * q) / (2 - q)


# Potential tables: row 0 is frozen at the initial density for R = 10 angstrom.
T4, T8, T10, T12 = (hopping(r) for r in (4.0, 8.0, 10.0, 12.0))
live = [vhxc_table(q) for q in (T4, T8, T10, T12)]
start10 = density_angle(np.linalg.eigh(hamiltonian(T10, -TILT)[0])[1][:, 0])
frozen = np.interp(start10, ANGLES, live[2])
tables = np.array([np.full(M, frozen)] + live)


def vhxc(row, p):
    return np.interp(np.arccos(p) / 2, ANGLES, tables[row])


# Functional from inversion against direct constrained minimisation.
def e_hxc(p, t):
    def energy(s):
        w02 = s * s
        w11 = max(1 - p - 2 * w02, 0.0)
        return (U * (p + 2 * w02) - 2 * np.sqrt(2) * t * np.sqrt(w11)
                * (np.sqrt(p + w02) + s))
    best = minimize_scalar(energy, bounds=(0, np.sqrt((1 - p) / 2)),
                           method="bounded", options={"xatol": 1e-10})
    return best.fun + 2 * t * np.sqrt(1 - p * p)


search_error = 0.0
for p in (0.3, 0.5, 0.8):
    slope = (e_hxc(p + 1e-3, T4) - e_hxc(p - 1e-3, T4)) / 2e-3
    search_error = max(search_error, abs(slope - vhxc(1, p)))
assert search_error < 1e-4             # finite-difference error

# Long-range form of the potential (corrections are of order T^2/U).
for p in (0.2, 0.5, 0.8):
    form = (U + np.sqrt(2) * T12 * (2 * p - 1) / np.sqrt(p * (1 - p))
            - 2 * T12 * p / np.sqrt(1 - p * p))
    assert abs(form - vhxc(4, p)) < 1e-4

# Linear response: kinetic-energy form and lower bound, many dimers.
for t in (0.02, 0.1, 0.5):
    for tilt in (0.5, 3.0, 5.5, 6.5, 8.0, 12.0):
        w1, w_ae, other = response(t, tilt)
        assert abs(w_ae / other - 1) < 1e-6
        assert w_ae > w1 * (1 - 1e-9)

# AE frequency from a kicked, undriven propagation of an open-shell dimer.
OPEN = 4.0
w1_open, wae_open, _ = response(T4, OPEN)
_, ring = propagate(tables, [1], [T4], [0.0], [wae_open], 6000, 200, OPEN,
                    kick=1e-3)
ring = ring - ring.mean()
up = np.where((ring[:-1] < 0) & (ring[1:] >= 0))[0]
cross = up - ring[up] / (ring[up + 1] - ring[up])
w_kick = wae_open / 200 * 2 * np.pi * (len(cross) - 1) / (
    cross[-1] - cross[0]) / (2 * np.pi) * 200 * 200 / 200
w_kick = 200 * wae_open * (len(cross) - 1) / (cross[-1] - cross[0])
assert abs(w_kick / wae_open - 1) < 5e-3   # table slope and time step

# Stationary points of the undriven AE equations, phase 0 and phase pi.
inner = ANGLES[1:-1]
roots = []
for sign in (1, -1):
    force = -TILT + tables[3][1:-1] + sign * 2 * T10 / np.tan(2 * inner)
    flips = np.where(force[:-1] * force[1:] < 0)[0]
    roots += list(np.cos(2 * inner[flips]))
assert len(roots) == 2 and min(np.abs(roots)) > 0.99

# Driven runs.
Z = 0.1
EPS = Z * GAP
w1, w_ae, _ = response(T10, TILT)
w_ks = np.hypot(-TILT + frozen, 2 * T10)
etas = np.linspace(-0.3, 1.0, 53)
runs = [(3, T10, EPS, w_ae), (3, T10, EPS, w1),
        (2, T8, EPS, response(T8, TILT)[1]),
        (4, T12, EPS, response(T12, TILT)[1]),
        (0, T10, EPS, w_ks),
        (3, T10, 0.2 * GAP, w_ae), (3, T10, 0.4 * GAP, w_ae),
        (3, T10, 0.2 * GAP, w_ae + 2 * T10 * 0.4)]
runs += [(3, T10, EPS, w_ae + 2 * T10 * q) for q in etas]


def transfer_time(t):
    return np.pi / (2 * np.sqrt(2) * t * j1(Z))


steps = int(40 * transfer_time(T12) * GAP / (2 * np.pi))
moved, hist = propagate(tables, *zip(*runs), steps, 40, TILT, stride=40)

# Exact dynamics: complete transfer at the predicted time.
exact_max = {}
for r, t in ((8, T8), (10, T10), (12, T12)):
    w = response(t, TILT)[0]
    cyc = int(1.3 * transfer_time(t) * w / (2 * np.pi))
    ex = exact_history(t, EPS, w, cyc)
    exact_max[r] = ex.max()
    assert ex.max() > 0.99
    t_top = np.argmax(ex) * 2 * np.pi / w
    assert abs(t_top / transfer_time(t) - 1) < 0.05   # flat maximum
    if r == 10:
        ex10, t_top10 = ex, t_top

# AE dynamics against the averaged law; at a fixed drive the residual errors
# fall roughly in proportion to T.
limit = closed_form(Z)
for z in (0.05, 0.1, 0.2, 0.4):
    assert abs(closed_form(z) - averaged_limit(z, 0.0)) < 3e-4
assert abs(moved[3] - limit) < 0.015
assert abs(moved[0] - limit) < 0.03 and abs(moved[1] - limit) < 0.03
assert abs(moved[3] - limit) < abs(moved[2] - limit)
assert abs(moved[5] - closed_form(0.2)) < 0.04
assert abs(moved[6] - closed_form(0.4)) < 0.04
assert abs(moved[7] - averaged_limit(0.2, 0.4)) < 0.04
assert moved[4] > 1.95                 # frozen potential: nothing blocks

# Frequency scan; points beside the predicted jump are left out because a
# small finite-T shift of the jump changes them by a finite amount.
fine = np.linspace(-0.3, 1.0, 651)


def best_tuned(z):
    vals = np.array([averaged_limit(z, q) for q in fine])
    return vals.max(), fine[np.argmax(vals)]


best, eta_best = best_tuned(Z)
scan = moved[8:]
law = np.array([averaged_limit(Z, q) for q in etas])
away = np.abs(etas - eta_best) > 0.04
scan_error = np.max(np.abs(scan - law)[away])
assert scan_error < 0.04
assert scan.max() < best + 0.05 and scan.max() < 0.8

# Thermal spread of the gap that the coherent model leaves out.
LAMBDA, TEMP = 0.1, 300.0
kt = k_boltz * TEMP / e_charge
spread = np.sqrt(2 * LAMBDA * kt)
coupling = np.sqrt(2) * T10 * j1(Z)

R = 10.0
print(f"U = {U:.1f} eV, tilt = {TILT:.1f} eV, bare gap = {GAP:.1f} eV")
print(f"distance R = {R:.0f} angstrom, hopping T = {T10:.6f} eV")
print(f"drive amplitude eps = {EPS:.2f} eV, eps/gap = {Z:.2f}")
print(f"field = {EPS / R:.3f} V/angstrom = {EPS / R * 100:.1f} MV/cm")
print(f"J1(eps/gap) = {j1(Z):.5f}")
print(f"exact excitation energy = {w1:.7f} eV")
print(f"AE linear-response energy = {w_ae:.7f} eV")
print(f"AE minus exact = {(w_ae - w1) * 1e6:.3f} micro-eV")
print(f"drive coupling sqrt(2)*T*J1 = {coupling:.6f} eV")
print(f"predicted exact transfer time = {transfer_time(T10) * FS:.1f} fs")
print(f"propagated exact transfer time = {t_top10 * FS:.1f} fs")
for p in (0.99, 0.8, 0.5, 0.2):
    print(f"vHxc - U at p = {p:.2f}: {(vhxc(3, p) - U) * 1e3:.3f} meV")
print("time/transfer time, charge moved exact, charge moved AE (electrons)")
for frac in (0.0, 0.2, 0.35, 0.5, 0.7, 1.0):
    k_ex = int(round(frac * transfer_time(T10) * w1 / (2 * np.pi)))
    print(f"  {frac:.2f}  {ex10[k_ex]:.4f}  {hist[k_ex]:.4f}")
print(f"long-range AE limit, closed form = {limit:.4f} electrons")
print(f"weak-field estimate 2*eps/gap = {2 * Z:.4f} electrons")
for r, idx in ((8, 2), (10, 0), (12, 3)):
    print(f"R = {r} angstrom: max moved exact {exact_max[r]:.4f}, "
          f"AE {moved[idx]:.4f} electrons")
print(f"AE driven at exact energy: {moved[1]:.4f} electrons")
print(f"AE with frozen vHxc: {moved[4]:.4f} electrons")
for z, idx in ((0.2, 5), (0.4, 6)):
    print(f"eps/gap = {z:.1f}, resonant: AE {moved[idx]:.4f}, "
          f"closed form {closed_form(z):.4f} electrons")
print(f"eps/gap = 0.2, eta = 0.4: AE {moved[7]:.4f}, "
      f"law {averaged_limit(0.2, 0.4):.4f} electrons")
print(f"best frequency, law: {best:.4f} electrons at eta = {eta_best:.3f}")
print(f"best frequency, scan: {scan.max():.4f} electrons at "
      f"eta = {etas[np.argmax(scan)]:.3f}")
print(f"best detuning in energy = {2 * T10 * eta_best * 1e3:.3f} meV")
print(f"largest scan error away from the jump = {scan_error:.4f} electrons")
for z in (0.05, 0.2, 0.4):
    print(f"law, eps/gap = {z:.2f}: best frequency moves "
          f"{best_tuned(z)[0]:.4f} electrons")
print(f"AE stationary points at p = {roots[0]:.6f} and {roots[1]:.6f}")
print(f"open shell (tilt {OPEN:.0f} eV, T = {T4:.4f} eV): exact "
      f"{w1_open:.4f} eV, AE {wae_open:.4f} eV, kicked AE {w_kick:.4f} eV")
print(f"open shell at R = 10 angstrom: exact {response(T10, OPEN)[0]:.4f} eV,"
      f" AE {response(T10, OPEN)[1]:.3f} eV")
print(f"constrained-search error of vHxc = {search_error:.1e} eV")
print(f"assumed reorganisation energy = {LAMBDA:.1f} eV at {TEMP:.0f} K")
print(f"thermal gap spread = {spread:.4f} eV, "
      f"{spread / coupling:.0f} times the drive coupling")
print("every check passed")
```

Running it gives:

```
U = 6.0 eV, tilt = 8.0 eV, bare gap = 2.0 eV
distance R = 10 angstrom, hopping T = 0.006738 eV
drive amplitude eps = 0.20 eV, eps/gap = 0.10
field = 0.020 V/angstrom = 2.0 MV/cm
J1(eps/gap) = 0.04994
exact excitation energy = 2.0000843 eV
AE linear-response energy = 2.0000896 eV
AE minus exact = 5.244 micro-eV
drive coupling sqrt(2)*T*J1 = 0.000476 eV
predicted exact transfer time = 2172.8 fs
propagated exact transfer time = 2173.2 fs
vHxc - U at p = 0.99: -0.712 meV
vHxc - U at p = 0.80: -3.667 meV
vHxc - U at p = 0.50: -7.773 meV
vHxc - U at p = 0.20: -17.036 meV
time/transfer time, charge moved exact, charge moved AE (electrons)
  0.00  0.0000  0.0000
  0.20  0.0954  0.0942
  0.35  0.2733  0.1851
  0.50  0.4993  0.1009
  0.70  0.7943  0.0002
  1.00  1.0000  0.1662
long-range AE limit, closed form = 0.1775 electrons
weak-field estimate 2*eps/gap = 0.2000 electrons
R = 8 angstrom: max moved exact 0.9998, AE 0.1981 electrons
R = 10 angstrom: max moved exact 1.0000, AE 0.1851 electrons
R = 12 angstrom: max moved exact 1.0000, AE 0.1804 electrons
AE driven at exact energy: 0.1847 electrons
AE with frozen vHxc: 2.0000 electrons
eps/gap = 0.2, resonant: AE 0.3271, closed form 0.3181 electrons
eps/gap = 0.4, resonant: AE 0.5316, closed form 0.5225 electrons
eps/gap = 0.2, eta = 0.4: AE 0.8134, law 0.8040 electrons
best frequency, law: 0.6312 electrons at eta = 0.318
best frequency, scan: 0.6165 electrons at eta = 0.300
best detuning in energy = 4.285 meV
largest scan error away from the jump = 0.0115 electrons
law, eps/gap = 0.05: best frequency moves 0.4108 electrons
law, eps/gap = 0.20: best frequency moves 0.8522 electrons
law, eps/gap = 0.40: best frequency moves 0.9877 electrons
AE stationary points at p = 0.999977 and -1.000000
open shell (tilt 4 eV, T = 0.1353 eV): exact 2.0399 eV, AE 5.5752 eV, kicked AE 5.5755 eV
open shell at R = 10 angstrom: exact 2.0001 eV, AE 24.270 eV
constrained-search error of vHxc = 5.2e-07 eV
assumed reorganisation energy = 0.1 eV at 300 K
thermal gap spread = 0.0719 eV, 151 times the drive coupling
every check passed
```
